# Acoustic phonon vertex diverging from Born charges that violate the sum rule: test program

```python
"""Result under test: if Born charges Z_k sum to dZ != 0 while the longitudinal
acoustic (LA) frequency is omega = v q, the long-range electron-phonon vertex is
    |g| = e^2 |dZ| / (eps0 eps_inf Omega q) * sqrt(hbar / (2 M v q)) ~ q^(-3/2),
and Z_k -> Z_k - w_k dZ with sum(w_k) = 1 removes this divergence.
Omega: cell volume, M: cell mass, eps_inf: electronic relative permittivity.
Model: longitudinal motion of alternating cation and anion planes, repeat
distance c, plane spacing c/2. Internal units are SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

hbar, e, eps0, kB = sc.hbar, sc.e, sc.epsilon_0, sc.k
nm = 1e-9

# Inputs: rough or round values in the regime of MgO
a = 0.42 * nm
eps_inf = 3.0
masses = np.array([24.3, 16.0]) * sc.atomic_mass
Z_raw = np.array([2.00, -1.94])
K = 45.0        # spring between neighbouring unlike planes, N/m
K_same = 45.0   # spring between neighbouring like planes, N/m

Omega = a**3 / 4
c = a / np.sqrt(3)
d = c / 2
M = masses.sum()
mu = masses.prod() / M
C = e**2 / (eps0 * eps_inf * Omega)   # Coulomb stiffness per squared charge
dZ = Z_raw.sum()
Z_uni = Z_raw - dZ / 2
Z_mass = Z_raw - masses / M * dZ


def modes(q, Z_dyn, K1=K, K2=K):
    """Frequencies and zero-point displacements (columns: LA, LO)."""
    diag = K1 + K2 + 2 * K_same * (1 - np.cos(q * c))
    off = -(K1 * np.exp(1j * q * d) + K2 * np.exp(-1j * q * d))
    force = np.array([[diag, off], [np.conj(off), diag]])
    force = force + C * np.outer(Z_dyn, Z_dyn)
    w2, vec = np.linalg.eigh(force / np.sqrt(np.outer(masses, masses)))
    omega = np.sqrt(w2)
    disp = vec * np.sqrt(hbar / (2 * masses[:, None] * omega[None, :]))
    return omega, disp


def vertex(q, Z, disp):
    """Modulus of the long-range vertex in joule."""
    return abs(C / q * np.dot(Z, disp))


def g_mode(q, Z, branch, Z_dyn=Z_uni, K1=K, K2=K):
    return vertex(q, Z, modes(q, Z_dyn, K1, K2)[1][:, branch])


def power(f, q):
    return np.log2(f(2 * q) / f(q))


def close(x, y, tol):
    assert abs(x - y) <= tol * abs(y), (x, y)


# Vertex against the real-space potential of explicitly displaced planes.
# The periodic plane potential contains a fixed uniform neutralising background.
cells = 24
length = cells * c
q_test = 2 * np.pi * 2 / length
points = 60000
x = (np.arange(points) + 0.5) * length / points
for pattern in ([1.0, 1.0], [1.0, -0.5]):
    amplitude = 1e-3 * c * np.array(pattern)
    energy = np.zeros(points)
    for cell in range(cells):
        for k in range(2):
            site = cell * c + k * d
            shift = amplitude[k] * np.cos(q_test * site)
            for sign in (1, -1):
                s = np.mod(x - site - sign * shift, length)
                green = s**2 / length - s + length / 6
                sigma = Z_raw[k] * e * c / Omega
                energy += -e * sign / 2 * sigma * green / (2 * eps0 * eps_inf)
    projected = 2 * np.mean(energy * np.sin(q_test * x))
    # tolerance: grid sampling of the narrow steps at the displaced planes
    close(abs(projected), vertex(q_test, Z_raw, amplitude), 2e-3)

# Linear LA frequency and the spurious vertex
q0 = 0.01 / nm
v = c * np.sqrt((K / 2 + 2 * K_same) / M)
close(modes(q0, Z_uni)[0][0], v * q0, 1e-4)


def g_spurious(q):
    return C * abs(dZ) / q * np.sqrt(hbar / (2 * M * v * q))


close(g_mode(q0, Z_raw, 0), g_spurious(q0), 1e-3)
p_raw = power(lambda q: g_mode(q, Z_raw, 0), q0)
assert abs(p_raw + 1.5) < 1e-3

# Charge renormalisation with two different weightings
p_uni = power(lambda q: g_mode(q, Z_uni, 0), q0)
p_mass = power(lambda q: g_mode(q, Z_mass, 0), q0)
assert abs(p_uni - 0.5) < 1e-3 and abs(p_mass - 0.5) < 1e-3
least_change = np.linalg.pinv(np.ones((1, 2))) @ np.array([-dZ])
assert np.allclose(Z_raw + least_change, Z_uni, atol=1e-12)

# Residual coupling from internal strain, with inversion symmetry
Zs = Z_uni[0]
S = 2 * K + C * Zs**2
D_res = C * Zs * (masses[0] * v**2 - K * d**2 - K_same * c**2) / S
close(g_mode(q0, Z_uni, 0), abs(D_res) * q0 * np.sqrt(hbar / (2 * M * v * q0)), 1e-3)

# Control case without inversion symmetry: piezoelectric law
K1, K2 = 60.0, 30.0
p_piezo = power(lambda q: g_mode(q, Z_uni, 0, Z_uni, K1, K2), q0)
assert abs(p_piezo + 0.5) < 1e-3
w_piezo = modes(q0, Z_uni, K1, K2)[0][0]
W_piezo = C * Zs * d * abs(K1 - K2) / (K1 + K2 + C * Zs**2)
close(g_mode(q0, Z_uni, 0, Z_uni, K1, K2),
      W_piezo * np.sqrt(hbar / (2 * M * w_piezo)), 1e-3)

# Raw charges also in the dynamical matrix: gapped LA branch and 1/q vertex
q_low = 0.001 / nm
eps_s_raw = eps_inf * (1 + C * Z_mass[0]**2 / (2 * K))
w_gap = np.sqrt(e**2 * dZ**2 / (eps0 * eps_s_raw * Omega * M))
close(modes(q_low, Z_raw)[0][0], w_gap, 1e-3)
p_gap = power(lambda q: g_mode(q, Z_raw, 0, Z_raw), q_low)
assert abs(p_gap + 1) < 1e-3
close(g_mode(q_low, Z_raw, 0, Z_raw),
      e**2 * dZ / (eps0 * eps_s_raw * Omega * q_low)
      * np.sqrt(hbar / (2 * M * w_gap)), 2e-3)

# LO vertex: effect of the weighting, and crossing with the spurious vertex
w_LO = modes(q_low, Z_uni)[0][1]
w_TO = np.sqrt(2 * K / mu)
eps_s = eps_inf * (w_LO / w_TO)**2
lo_raw, lo_uni, lo_mass = [g_mode(q_low, Z, 1) for Z in (Z_raw, Z_uni, Z_mass)]
close(lo_mass, lo_raw, 1e-6)
q_equal = (dZ / Zs)**2 * mu * w_LO / (M * v)
close(g_mode(q_equal, Z_raw, 0), g_mode(q_equal, Z_uni, 1), 2e-3)

# Displaced-oscillator energy, by diagonalisation in units of hbar omega
levels = 60
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
coupling = 0.8
H = np.diag(np.arange(levels)) + coupling * (lower + lower.T)
close(np.linalg.eigvalsh(H)[0], -coupling**2, 1e-8)

# Polaron energies for a Gaussian density proportional to exp(-r^2/r_p^2)
r_p = 0.5 * nm


def la_energy(L, gradient):
    """LA lattice energy; gradient(q) is the vertex per unit displacement."""
    top = int(np.ceil(6 / r_p * L / (2 * np.pi)))
    n = np.arange(-top, top + 1)**2
    n2 = (n[:, None, None] + n[None, :, None] + n[None, None, :]).ravel()
    count = np.bincount(n2)
    shell = np.nonzero(count)[0][1:]
    q = 2 * np.pi * np.sqrt(shell) / L
    term = gradient(q)**2 / (2 * M * v**2 * q**2) * np.exp(-q**2 * r_p**2 / 2)
    return -Omega / L**3 * np.sum(count[shell] * term)


def raw_gradient(q):
    return C * dZ / q


def res_gradient(q):
    return D_res * q


R = 60
n = np.arange(-R, R + 1)**2
n2 = (n[:, None, None] + n[None, :, None] + n[None, None, :]).ravel()
n2 = n2[(n2 > 0) & (n2 <= R**2)].astype(float)
lattice_sum = np.sum(1 / n2**2) + 4 * np.pi / R
growth = Omega * (C * dZ)**2 / (2 * M * v**2) * lattice_sum / (2 * np.pi)**4
E20, E40 = [la_energy(L * nm, raw_gradient) for L in (20, 40)]
# tolerance: corrections of relative order (r_p/L)^2 from the finite radius
close((E20 - E40) / (20 * nm), growth, 1e-2)
F20, F40 = [la_energy(L * nm, res_gradient) for L in (20, 40)]
close(F20, F40, 1e-2)

strength_LO = (lo_uni * q_low)**2 / (hbar * w_LO)
gauss = quad(lambda t: np.exp(-t**2 / 2), 0, 12)[0] / r_p
E_LO = -Omega * strength_LO * gauss / (2 * np.pi**2)
pekar = -e**2 / (4 * np.pi * eps0) * (1 / eps_inf - 1 / eps_s)
close(E_LO, pekar / (np.sqrt(2 * np.pi) * r_p), 1e-4)

# Sizes of neglected effects
D_typ = 10 * e
q_def = np.sqrt(C * dZ / D_typ)
T = 300.0
q_mid = 0.1 / nm
occupation = 1 / np.expm1(hbar * v * q_mid / (kB * T))
density = 1e23
q_D = np.sqrt(density * e**2 / (eps0 * eps_s * kB * T))
m_band = 2.0 * sc.m_e
thermal_wave = sc.h / np.sqrt(2 * np.pi * m_band * kB * T)
# kinetic energy by quadrature of the Gaussian orbital exp(-r^2/(2 r_p^2))
top_int = quad(lambda s: s**4 * np.exp(-s**2), 0, 12)[0]
norm_int = quad(lambda s: s**2 * np.exp(-s**2), 0, 12)[0]
kinetic = hbar**2 / (2 * m_band * r_p**2) * top_int / norm_int
close(kinetic, 3 * hbar**2 / (4 * m_band * r_p**2), 1e-8)

meV = e / 1000
print(f"lattice constant                      {a/nm:.3f} nm")
print(f"cell volume                           {Omega/nm**3:.5f} nm^3")
print(f"plane repeat distance c               {c/nm:.4f} nm")
print(f"zone boundary pi/c                    {np.pi/c*nm:.2f} nm^-1")
print(f"masses                                {masses[0]/sc.atomic_mass:.1f}, {masses[1]/sc.atomic_mass:.1f} u")
print(f"electronic permittivity               {eps_inf:.2f}")
print(f"springs unlike, like planes           {K:.1f}, {K_same:.1f} N/m")
print(f"raw charges                           {Z_raw[0]:+.3f}, {Z_raw[1]:+.3f} e")
print(f"charge remainder dZ                   {dZ:+.3f} e")
print(f"equal-weight charges                  {Z_uni[0]:+.4f}, {Z_uni[1]:+.4f} e")
print(f"mass-weight charges                   {Z_mass[0]:+.4f}, {Z_mass[1]:+.4f} e")
print(f"LA sound velocity                     {v/1000:.3f} km/s")
print(f"TO, LO phonon energies                {hbar*w_TO/meV:.2f}, {hbar*w_LO/meV:.2f} meV")
print(f"static permittivity                   {eps_s:.3f}")
print(f"e^2 dZ/(eps0 eps_inf Omega)           {C*dZ/e*nm**2:.3f} eV/nm^2")
for qn in (0.01, 0.1, 1.0):
    q = qn / nm
    print(f"q={qn:g} nm^-1: zero-point shift       {np.sqrt(hbar/(2*M*v*q))/nm:.5f} nm")
    print(f"  raw LA, limiting formula            {g_mode(q,Z_raw,0)/e:.5g}, {g_spurious(q)/e:.5g} eV")
    print(f"  corrected LA, LO                    {g_mode(q,Z_uni,0)/e:.4g}, {g_mode(q,Z_uni,1)/e:.5g} eV")
print(f"power of q, raw LA                    {p_raw:.4f}")
print(f"power of q, equal / mass weights      {p_uni:.4f} / {p_mass:.4f}")
print(f"power of q, unequal springs           {p_piezo:.4f}")
print(f"unequal springs K1, K2                {K1:.1f}, {K2:.1f} N/m")
print(f"power of q, raw dynamical matrix      {p_gap:.4f}")
print(f"spurious LA gap                       {hbar*w_gap/meV:.4f} meV")
print(f"gap reaches v q at q                  {w_gap/v*nm:.4f} nm^-1")
print(f"residual deformation constant         {abs(D_res)/e:.3f} eV")
print(f"LO vertex change, equal weights       {100*(lo_uni/lo_raw-1):+.3f} %")
print(f"LO vertex change, mass weights        {100*(lo_mass/lo_raw-1):+.5f} %")
print(f"raw LA equals LO vertex at q          {q_equal*nm:.5f} nm^-1")
print(f"polaron radius r_p                    {r_p/nm:.2f} nm")
for L in (2, 4, 8, 20, 40):
    print(f"L={L} nm: spurious, corrected LA energy {la_energy(L*nm,raw_gradient)/meV:.4f}, {la_energy(L*nm,res_gradient)/meV:.4f} meV")
print(f"lattice sum of 1/n^4                  {lattice_sum:.3f}")
print(f"asymptotic growth of |energy|         {growth*nm/meV:.4f} meV/nm")
print(f"LO lattice energy                     {E_LO/meV:.2f} meV")
print(f"kinetic energy, band mass 2 m_e       {kinetic/meV:.2f} meV")
print(f"kinetic energy / LO quantum           {kinetic/(hbar*w_LO):.3f}")
print(f"{D_typ/e:.0f} eV deformation equals raw LA at q {q_def*nm:.3f} nm^-1")
print(f"LA occupation, {T:.0f} K, q=0.1 nm^-1     {occupation:.2f}")
print(f"Debye wavevector at {density/1e6:.0e} cm^-3    {q_D*nm:.4f} nm^-1")
print(f"degeneracy n lambda^3                 {density*thermal_wave**3:.5f}")
print("PASS")
```

It prints:

```
lattice constant                      0.420 nm
cell volume                           0.01852 nm^3
plane repeat distance c               0.2425 nm
zone boundary pi/c                    12.96 nm^-1
masses                                24.3, 16.0 u
electronic permittivity               3.00
springs unlike, like planes           45.0, 45.0 N/m
raw charges                           +2.000, -1.940 e
charge remainder dZ                   +0.060 e
equal-weight charges                  +1.9700, -1.9700 e
mass-weight charges                   +1.9638, -1.9638 e
LA sound velocity                     9.942 km/s
TO, LO phonon energies                49.33, 88.94 meV
static permittivity                   9.750
e^2 dZ/(eps0 eps_inf Omega)           19.539 eV/nm^2
q=0.01 nm^-1: zero-point shift       0.08902 nm
  raw LA, limiting formula            173.94, 173.94 eV
  corrected LA, LO                    0.00133, 316.63 eV
q=0.1 nm^-1: zero-point shift       0.02815 nm
  raw LA, limiting formula            5.5048, 5.5005 eV
  corrected LA, LO                    0.004206, 31.662 eV
q=1 nm^-1: zero-point shift       0.00890 nm
  raw LA, limiting formula            0.18738, 0.17394 eV
  corrected LA, LO                    0.01328, 3.1634 eV
power of q, raw LA                    -1.5000
power of q, equal / mass weights      0.5000 / 0.5000
power of q, unequal springs           -0.5000
unequal springs K1, K2                60.0, 30.0 N/m
power of q, raw dynamical matrix      -1.0001
spurious LA gap                       0.6130 meV
gap reaches v q at q                  0.0937 nm^-1
residual deformation constant         1.494 eV
LO vertex change, equal weights       +0.315 %
LO vertex change, mass weights        +0.00000 %
raw LA equals LO vertex at q          0.00302 nm^-1
polaron radius r_p                    0.50 nm
L=2 nm: spurious, corrected LA energy -0.2229, -0.1923 meV
L=4 nm: spurious, corrected LA energy -1.5086, -0.2465 meV
L=8 nm: spurious, corrected LA energy -4.8491, -0.2534 meV
L=20 nm: spurious, corrected LA energy -15.5694, -0.2543 meV
L=40 nm: spurious, corrected LA energy -33.6764, -0.2543 meV
lattice sum of 1/n^4                  16.532
asymptotic growth of |energy|         0.9084 meV/nm
LO lattice energy                     -265.13 meV
kinetic energy, band mass 2 m_e       114.30 meV
kinetic energy / LO quantum           1.285
10 eV deformation equals raw LA at q 1.398 nm^-1
LA occupation, 300 K, q=0.1 nm^-1     39.01
Debye wavevector at 1e+17 cm^-3    0.0847 nm^-1
degeneracy n lambda^3                 0.00282
PASS
```
